# The PT dimer: metric, Hermitian partner and exceptional point

**Conventions.** States are complex columns $\psi=(\psi_1,\psi_2)^\top$. A star denotes the complex conjugate, $\top$ the transpose and a dagger the conjugate transpose. Length and orthogonality refer to the ordinary product $\chi^\dagger\psi$ unless another product is named. The unit matrix is written $1$, and the Pauli matrices are

$$\sigma_x=\begin{pmatrix}0&1\\1&0\end{pmatrix},\qquad \sigma_y=\begin{pmatrix}0&-i\\i&0\end{pmatrix},\qquad \sigma_z=\begin{pmatrix}1&0\\0&-1\end{pmatrix}.$$

Each has square $1$, different ones anticommute, and $\sigma_x\sigma_y=i\sigma_z$ with its cyclic permutations. The dimer is defined by

$$i\frac{d\psi}{dz}=H\psi,\qquad H=t\sigma_x+i\gamma\sigma_z=\begin{pmatrix}i\gamma&t\\t&-i\gamma\end{pmatrix}, \tag{1}$$

with a constant coupling $t>0$ and a constant $\gamma\ge0$, which gives gain on site 1 and equal loss on site 2. The evolution variable $z$ is a length, so $t$, $\gamma$ and the eigenvalues of $H$ are inverse lengths. For $\gamma<t$ we write

$$\Omega=\sqrt{t^2-\gamma^2}=t\cos\varphi,\qquad \gamma=t\sin\varphi,\qquad 0\le\varphi<\pi/2,$$

and for $\gamma>t$ we write $\kappa=\sqrt{\gamma^2-t^2}$.

## Problem 1. Symmetry and spectrum

Let $\mathcal{PT}\psi=\sigma_x\psi^*$, the exchange of the sites combined with complex conjugation.

(a) Show that $H$ commutes with $\mathcal{PT}$.

(b) Find the eigenvalues.

(c) Find the eigenvectors for $\gamma\ne t$ and the action of $\mathcal{PT}$ on them.

**Solution.** (a) Since $\mathcal{PT}H\psi=(\sigma_xH^*\sigma_x)\,\mathcal{PT}\psi$, we need $\sigma_xH^*\sigma_x=H$. Conjugation reverses the sign of $i\gamma\sigma_z$, and $\sigma_x\sigma_z\sigma_x=-\sigma_z$ restores it. The term $t\sigma_x$ is unchanged by both operations.

(b) The cross terms in $H^2$ cancel by anticommutation:

$$H^2=(t^2-\gamma^2)\,1. \tag{2}$$

Together with $\operatorname{tr}H=0$ this gives

$$E_\pm=\pm\sqrt{t^2-\gamma^2}. \tag{3}$$

The eigenvalues are the real pair $\pm\Omega$ for $\gamma<t$ and the imaginary pair $\pm i\kappa$ for $\gamma>t$. They meet at zero for $\gamma=t$.

(c) The first row of $HR=ER$ fixes the ratio of the components of $R$ as $R_2/R_1=(E-i\gamma)/t$. For $\gamma<t$ this ratio is $\pm\cos\varphi-i\sin\varphi$, so the eigenvectors of unit length are

$$R_\pm=\frac1{\sqrt2}\begin{pmatrix}1\\ \pm e^{\mp i\varphi}\end{pmatrix}. \tag{4}$$

They have equal weight on the two sites and satisfy $\mathcal{PT}R_\pm=\pm e^{\pm i\varphi}R_\pm$. Each is mapped to itself up to a phase, and the symmetry is called unbroken.

For $\gamma>t$ the eigenvectors, not normalised, are

$$r_\pm=\begin{pmatrix}t\\-i(\gamma\mp\kappa)\end{pmatrix}. \tag{5}$$

With $(\gamma-\kappa)(\gamma+\kappa)=t^2$ one finds $\mathcal{PT}r_\pm=i(\gamma\mp\kappa)\,r_\mp/t$. The operation exchanges the two eigenvectors, and the symmetry is called broken.

## Problem 2. Left eigenvectors and projectors

(a) Let $A$ be a traceless $2\times2$ matrix with $A^2=E^2\,1$ and $E\ne0$. Its right and left eigenvectors obey $AR_\pm=\pm ER_\pm$ and $L_\pm^\dagger A=\pm EL_\pm^\dagger$. Find the projectors that split a state into the two modes.

(b) For $A=H$ and $\gamma<t$, compute $R_+^\dagger R_-$ and the products of left with right eigenvectors.

**Solution.** (a) Letting $A$ act to the left and to the right in $L_+^\dagger AR_-$ gives $EL_+^\dagger R_-=-EL_+^\dagger R_-$, so $L_+^\dagger R_-=0$. In the same way $L_-^\dagger R_+=0$. The vectors $R_\pm$ belong to different eigenvalues and form a basis. Hence $L_\pm^\dagger R_\pm\ne0$, for otherwise $L_\pm$ would be orthogonal to a whole basis. The projectors are

$$\Pi_\pm=\frac{R_\pm L_\pm^\dagger}{L_\pm^\dagger R_\pm}=\frac12\left(1\pm\frac AE\right). \tag{6}$$

The two forms agree because each leaves $R_\pm$ unchanged and annihilates $R_\mp$.

(b) From (4),

$$R_+^\dagger R_-=\tfrac12\left(1-e^{2i\varphi}\right)=-ie^{i\varphi}\sin\varphi .$$

The overlap has modulus $\gamma/t$, so the modes are not orthogonal for $\gamma>0$. Since $H^\top=H$, transposing the eigenvalue equation gives $R_\pm^\top H=E_\pm R_\pm^\top$. We may therefore take $L_\pm=R_\pm^*$, also of unit length, and obtain

$$L_\pm^\dagger R_\pm=\tfrac12\left(1+e^{\mp2i\varphi}\right)=e^{\mp i\varphi}\cos\varphi,\qquad L_\pm^\dagger R_\mp=0. \tag{7}$$

## Problem 3. The metric

A metric for $H$ is a Hermitian, positive definite matrix $\eta$ with

$$H^\dagger\eta=\eta H. \tag{8}$$

(a) Show that $\psi^\dagger\eta\psi$ is conserved.

(b) Find all metrics, and the range of $\gamma$ in which they exist.

(c) Choose the metric with trace 2 and no $\sigma_x$ term, and show that it makes the modes orthogonal.

**Solution.** (a) Equation (1) and its adjoint give

$$\frac{d}{dz}\,\psi^\dagger\eta\psi=i\,\psi^\dagger\left(H^\dagger\eta-\eta H\right)\psi=0 .$$

(b) A general Hermitian matrix is $\eta=b_0+b_x\sigma_x+b_y\sigma_y+b_z\sigma_z$ with real coefficients. With square brackets for the commutator and braces for the anticommutator,

$$H^\dagger\eta-\eta H=t[\sigma_x,\eta]-i\gamma\{\sigma_z,\eta\}=2i\left[(tb_y-\gamma b_0)\sigma_z-tb_z\sigma_y-\gamma b_z\right].$$

The matrices $1$, $\sigma_y$ and $\sigma_z$ are linearly independent, so (8) is equivalent to $b_z=0$ and $b_y=\gamma b_0/t$, with $b_0$ and $b_x$ free. The eigenvalues of $\eta$ are then $b_0\pm\sqrt{b_x^2+b_0^2\gamma^2/t^2}$. Positivity of both is equivalent to

$$b_0>0,\qquad b_x^2<b_0^2\left(1-\frac{\gamma^2}{t^2}\right).$$

For $\gamma<t$ there is a two-parameter family of metrics. For $\gamma\ge t$ the second inequality has no solution, and no metric exists.

(c) The choice $b_0=1$, $b_x=0$, which we keep from here on, gives

$$\boxed{\eta=1+\frac\gamma t\,\sigma_y}\qquad(\gamma<t). \tag{9}$$

Its eigenvalues are $1\pm\gamma/t$, and $\det\eta=\Omega^2/t^2$. The conserved form is

$$\psi^\dagger\eta\psi=|\psi_1|^2+|\psi_2|^2+\frac{2\gamma}{t}\operatorname{Im}(\psi_1^*\psi_2). \tag{10}$$

Inserting $L_\pm=R_\pm^*$ from (4) shows that

$$L_+L_+^\dagger+L_-L_-^\dagger=\begin{pmatrix}1&-i\sin\varphi\\ i\sin\varphi&1\end{pmatrix}=\eta .$$

By (7), therefore, $R_+^\dagger\eta R_-=0$ and $R_\pm^\dagger\eta R_\pm=\cos^2\varphi$. The modes are orthogonal in the product $\chi^\dagger\eta\psi$.

## Problem 4. The Hermitian partner

For $\gamma<t$ let $\rho$ be the positive square root of $\eta$.

(a) Show that $h=\rho H\rho^{-1}$ is Hermitian.

(b) Compute $\rho$ and $h$.

(c) Express the evolution under $H$ through $h$.

**Solution.** (a) Since $\rho^2=\eta$, we have $h=\rho^{-1}(\eta H)\rho^{-1}$. The matrix $\rho^{-1}$ is Hermitian, and (8) says that $\eta H$ is Hermitian. Hence $h^\dagger=h$.

(b) Define $\theta\ge0$ by $\tanh\theta=\gamma/t$, so that $\cosh\theta=t/\Omega$. Because $\sigma_y^2=1$, the exponential series sums to $e^{\theta\sigma_y}=\cosh\theta+\sigma_y\sinh\theta$. Thus

$$\eta=\frac\Omega t\,e^{\theta\sigma_y},\qquad \rho=\sqrt{\frac\Omega t}\,e^{\theta\sigma_y/2}=\sqrt{\frac\Omega t}\left(\cosh\frac\theta2+\sigma_y\sinh\frac\theta2\right). \tag{11}$$

With $\sigma_y\sigma_x=-i\sigma_z$ and $\sigma_y\sigma_z=i\sigma_x$,

$$\eta H=t\sigma_x+i\gamma\sigma_z-i\gamma\sigma_z-\frac{\gamma^2}{t}\sigma_x=\frac{\Omega^2}{t}\sigma_x .$$

Anticommutation gives $\sigma_xe^{-\theta\sigma_y/2}=e^{\theta\sigma_y/2}\sigma_x$, so the exponentials cancel in

$$h=\frac t\Omega\,\frac{\Omega^2}{t}\,e^{-\theta\sigma_y/2}\,\sigma_x\,e^{-\theta\sigma_y/2}.$$

The result is

$$\boxed{h=\sqrt{t^2-\gamma^2}\;\sigma_x}\qquad(\gamma<t). \tag{12}$$

The partner is a dimer without gain or loss whose coupling is $\Omega$ in place of $t$.

(c) The state $\chi=\rho\psi$ obeys $i\,d\chi/dz=h\chi$, and so

$$e^{-iHz}=\rho^{-1}e^{-ihz}\rho .$$

The conserved form (10) is the ordinary squared length $\chi^\dagger\chi$ of the partner state. For $\gamma>0$ the matrix $\rho$ is not unitary and mixes the sites. The site weights $|\psi_1|^2$ and $|\psi_2|^2$ must therefore be computed from $\psi=\rho^{-1}\chi$.

## Problem 5. The Petermann factor

The Petermann factor of a mode with right and left eigenvectors $R$ and $L$ is

$$K=\frac{(L^\dagger L)(R^\dagger R)}{|L^\dagger R|^2}.$$

(a) Show that $K$ is the largest squared length that the component of a unit state along this mode can have.

(b) Compute $K$ on both sides of $\gamma=t$, and relate it to the metric.

**Solution.** (a) For $\psi^\dagger\psi=1$, equation (6) and the Cauchy–Schwarz inequality give

$$(\Pi\psi)^\dagger(\Pi\psi)=\frac{(R^\dagger R)\,|L^\dagger\psi|^2}{|L^\dagger R|^2}\le K .$$

Equality holds for $\psi$ parallel to $L$. The choice of $\psi$ parallel to $R$ makes the left side 1, which shows that $K\ge1$.

(b) For $\gamma<t$, equation (7) gives $K=1/\cos^2\varphi$ for both modes:

$$\boxed{K=\frac{t^2}{t^2-\gamma^2}=\frac1{\det\eta}}\qquad(\gamma<t). \tag{13}$$

A formula for any matrix $A$ of Problem 2 follows from the two forms of the projector. The first form in (6) gives $\operatorname{tr}(\Pi^\dagger\Pi)=K$. In the second form the terms linear in $A$ have no trace, so

$$K=\frac12+\frac{\operatorname{tr}(A^\dagger A)}{4|E|^2}. \tag{14}$$

For the dimer $\operatorname{tr}(H^\dagger H)=2(t^2+\gamma^2)$. With $|E|^2=\Omega^2$ this reproduces (13), and with $|E|^2=\kappa^2$ it gives

$$K=\frac{\gamma^2}{\gamma^2-t^2}\qquad(\gamma>t). \tag{15}$$

From either side $|t-\gamma|\,K\to t/2$ as $\gamma\to t$. The Petermann factor diverges as the inverse first power of the distance from this point.

## Problem 6. The exceptional point

An exceptional point is a parameter value at which eigenvalues and their eigenvectors coalesce.

(a) Bring $H$ to Jordan form at $\gamma=t$.

(b) Follow the modes, the metric and the partner as $\gamma\to t$ from below.

(c) Add a detuning $\delta\sigma_z$ with $\delta>0$ at $\gamma=t$, and find the eigenvalues and $K$.

**Solution.** (a) At $\gamma=t$ equation (2) reads $H^2=0$, while $H\ne0$. The matrix has rank one and a single independent eigenvector. The vectors

$$v=\begin{pmatrix}1\\-i\end{pmatrix},\qquad w=\begin{pmatrix}0\\1/t\end{pmatrix}$$

satisfy $Hv=0$ and $Hw=v$. With $S$ the matrix whose columns are $v$ and $w$,

$$S^{-1}HS=\begin{pmatrix}0&1\\0&0\end{pmatrix}.$$

This Jordan block cannot be diagonalised. Every Hermitian matrix can, so no similarity transformation makes $H$ Hermitian at $\gamma=t$.

(b) As $\varphi\to\pi/2$, both vectors (4) tend to $v/\sqrt2$, so $\gamma=t$ is an exceptional point. The product (7) tends to $v^\top v/2=0$, and this zero in the denominator of $K$ causes the divergence.

The metric tends to $1+\sigma_y$, with eigenvalues 2 and 0. Since $\sigma_yv=-v$, its null vector is the coalesced mode. The partner $h$ tends to the zero matrix although $H$ does not. The two limits are compatible because $\det\rho=\Omega/t$ tends to zero, so that the limit of $\rho$ has no inverse.

(c) The matrix $A=t\sigma_x+(\delta+it)\sigma_z$ is traceless, and its square is $E^2\,1$ with

$$E^2=t^2+(\delta+it)^2=\delta^2+2it\delta .$$

With the principal square root, the eigenvalues are $\pm E$, where

$$E=(1+i)\sqrt{t\delta}\,\sqrt{1-\frac{i\delta}{2t}} .$$

As $\delta\to0$ the splitting therefore scales as $\sqrt\delta$. From $|E|^2=\delta\sqrt{4t^2+\delta^2}$ and $\operatorname{Re}(E^2)=\delta^2$ we get

$$\operatorname{Re}E=\sqrt{\frac{|E|^2+\delta^2}{2}},\qquad \operatorname{Im}E=\sqrt{\frac{|E|^2-\delta^2}{2}}. \tag{16}$$

Equation (14) with $\operatorname{tr}(A^\dagger A)=2(2t^2+\delta^2)$ gives

$$K=\frac12+\frac{2t^2+\delta^2}{2\delta\sqrt{4t^2+\delta^2}}, \tag{17}$$

which is finite for every $\delta>0$, with $\delta\,K\to t/2$ as $\delta\to0$.

## Problem 7. Evolution

(a) Find the propagator $U(z)=e^{-iHz}$.

(b) For $\psi(0)=(1,0)^\top$, find $N(z)=\psi^\dagger\psi$ in the three regimes.

(c) For $\gamma<t$, relate the mean and the extremes of $N$ to $K$ and $\eta$.

(d) For $\gamma<t$, find the first distance at which the starting site is empty, for each starting site.

**Solution.** (a) By (2), the even terms of the exponential series are multiples of $1$ and the odd terms are multiples of $H$. Summing them gives

$$U(z)=\begin{cases}\cos\Omega z-iH\,\dfrac{\sin\Omega z}{\Omega},&\gamma<t,\\ 1-iHz,&\gamma=t,\\ \cosh\kappa z-iH\,\dfrac{\sinh\kappa z}{\kappa},&\gamma>t.\end{cases} \tag{18}$$

(b) The state is the first column of $U$. For $\gamma<t$,

$$\psi_1=\cos\Omega z+\frac\gamma\Omega\sin\Omega z=\frac{\cos(\Omega z-\varphi)}{\cos\varphi},\qquad \psi_2=-i\,\frac t\Omega\sin\Omega z . \tag{19}$$

At $\gamma=t$ the components are $1+tz$ and $-itz$. For $\gamma>t$ they are $\cosh\kappa z+(\gamma/\kappa)\sinh\kappa z$ and $-i(t/\kappa)\sinh\kappa z$. Adding the squared moduli gives

$$N(z)=\begin{cases}1+\dfrac\gamma\Omega\sin2\Omega z+\dfrac{2\gamma^2}{\Omega^2}\sin^2\Omega z,&\gamma<t,\\ 1+2tz+2t^2z^2,&\gamma=t,\\ 1+\dfrac\gamma\kappa\sinh2\kappa z+\dfrac{2\gamma^2}{\kappa^2}\sinh^2\kappa z,&\gamma>t.\end{cases} \tag{20}$$

The squared length is periodic below the exceptional point, grows quadratically at it, and grows exponentially above it.

(c) With $2\sin^2\Omega z=1-\cos2\Omega z$ and $1+\gamma^2/\Omega^2=K$, the first line of (20) becomes

$$N(z)=K\left[1+\frac\gamma t\sin(2\Omega z-\varphi)\right].$$

The mean over a period $\pi/\Omega$ is the Petermann factor. The extremes are $K(1\pm\gamma/t)=t/(t\mp\gamma)$, the reciprocals of the eigenvalues of $\eta$. The conservation law $\psi^\dagger\eta\psi=1$ implies $(1-\gamma/t)N\le1\le(1+\gamma/t)N$, so the motion reaches both bounds that the metric sets.

(d) For a start on site 1, the first zero of $\psi_1$ in (19) lies at $\Omega z=\pi/2+\varphi$. For a start on site 2, the second column of $U$ gives $\psi_2=\cos(\Omega z+\varphi)/\cos\varphi$. The two transfer lengths are

$$z_{1\to2}=\frac{\pi/2+\varphi}{\Omega},\qquad z_{2\to1}=\frac{\pi/2-\varphi}{\Omega}. \tag{21}$$

Under the partner (12) the amplitude on the starting site is $\cos\Omega z$ for either start. Its transfer length $\pi/(2\Omega)$ is the mean of the two lengths (21).

## Problem 8. A coupler with loss and no gain

Model a directional coupler as two parallel single-mode waveguides with forward amplitudes $a_1$ and $a_2$ and total power $P=|a_1|^2+|a_2|^2$. The arms have the same real propagation constant $\beta_0$, and the factor $e^{-i\beta_0z}$ is split off. Arm 1 is lossless, arm 2 has the power attenuation coefficient $\alpha$, and the coupling $t$ is real. Reflections are omitted. The model is defined by the linear coupled-mode equations

$$i\frac{da_1}{dz}=ta_2,\qquad i\frac{da_2}{dz}=ta_1-\frac{i\alpha}{2}a_2 .$$

(a) Reduce these equations to the dimer.

(b) Find the smaller power decay rate of the modes as a function of $\alpha$.

(c) Find the transmission $T=P(\ell)/P(0)$ of a length $\ell$ for light launched into arm 1, and its limit for $\alpha\to\infty$.

**Solution.** (a) The matrix of the system is

$$M=\begin{pmatrix}0&t\\t&-i\alpha/2\end{pmatrix}=H-i\gamma\,1,\qquad \gamma=\frac\alpha4 .$$

Hence $a(z)=e^{-\gamma z}\psi(z)$, where $\psi$ solves (1). A multiple of the unit matrix changes neither right nor left eigenvectors, so the coupler has the Petermann factor of the dimer and its exceptional point at

$$\alpha_{\mathrm{EP}}=4t .$$

For $\alpha<4t$, Problem 3 shows that $a^\dagger\eta a$ decays as the single exponential $e^{-2\gamma z}$ for every input. The power obeys $dP/dz=-\alpha|a_2|^2$ and cannot increase.

(b) The eigenvalues of $M$ are $\lambda_\pm=E_\pm-i\gamma$, and the power of a mode decays at the rate $-2\operatorname{Im}\lambda_\pm$. For $\gamma<t$ both rates equal $2\gamma$. For $\gamma>t$ they are $2(\gamma\mp\kappa)$. The smaller rate is

$$\Gamma=\begin{cases}2\gamma,&\gamma\le t,\\ \dfrac{2t^2}{\gamma+\kappa},&\gamma>t.\end{cases} \tag{22}$$

It rises to its maximum $2t$ at the exceptional point and falls beyond it. By (5), the ratio of the power in arm 2 to that in arm 1 for the slowly decaying mode is $t^2/(\gamma+\kappa)^2$. This mode withdraws from the lossy arm as the loss grows.

(c) From $a=e^{-\gamma z}\psi$,

$$T=e^{-2\gamma\ell}N(\ell), \tag{23}$$

with $N$ from (20). For $\gamma>t$ and $a_1(0)=1$, the output amplitude in arm 1 is

$$a_1(\ell)=\frac12\left(1+\frac\gamma\kappa\right)e^{-(\gamma-\kappa)\ell}+\frac12\left(1-\frac\gamma\kappa\right)e^{-(\gamma+\kappa)\ell}.$$

As $\gamma\to\infty$ at fixed $t$ and $\ell$, we have $\gamma/\kappa\to1$ and $\gamma-\kappa=t^2/(\gamma+\kappa)\to0$, so $a_1(\ell)\to1$. Since $|a_1(\ell)|^2\le T\le1$, it follows that $T\to1$. The transmission also equals 1 at $\alpha=0$ and is below 1 in between. It therefore has a minimum at a finite loss, and there is a range in which added loss raises the transmitted power.

## Problem 9. A passive AlGaAs coupler with a Cr-loaded arm

Apply the model of Problem 8 to two AlGaAs waveguides, with a chromium strip on arm 2 represented by the attenuation $\alpha$. All parameter values are assumed, and the results are those of the model. Take an assumed coupling $t$ = 5 cm⁻¹ and the length $\ell=\pi/(2t)$, at which the lossless coupler transfers all power to the other arm. Unit power is launched into arm 1 unless stated otherwise.

(a) Find $\ell$ and $\alpha_{\mathrm{EP}}$.

(b) For an assumed $\alpha$ = 12 cm⁻¹, find the metric, the partner, the Petermann factor, the transfer lengths for both launch arms and the output powers.

(c) Tabulate $K$, $\Gamma$ and $T$ at the exceptional point and for the assumed losses 6, 12, 18, 40 and 100 cm⁻¹. Locate the minimum of $T$ below the exceptional point.

(d) At $\alpha=\alpha_{\mathrm{EP}}$, let the propagation constants of the arms be $\beta_0\pm\delta$, with an assumed $\delta$ = 0.05 cm⁻¹. Find the splitting of the modes and $K$.

**Solution.** (a) The length is $\ell$ = 3.14 mm. The exceptional point lies at $\alpha_{\mathrm{EP}}=4t$ = 20 cm⁻¹.

(b) Here $\gamma=\alpha/4$ = 3 cm⁻¹ and $\gamma/t$ = 0.600, so the symmetry is unbroken. The metric (9) is

$$\eta=1+0.600\,\sigma_y ,$$

with eigenvalues 1.60 and 0.400. The transformation (11) has $\theta$ = 0.693 and leads to the partner $h=\Omega\sigma_x$ with $\Omega$ = 4 cm⁻¹. The modes have the propagation constants $\beta_0\pm\Omega$ and the common power decay rate 6 cm⁻¹. By (13), $K$ = 1.56.

With $\varphi$ = 0.644 rad, equation (21) gives $z_{1\to2}$ = 5.54 mm and $z_{2\to1}$ = 2.32 mm for guides of sufficient length. Their mean, 3.93 mm, is the transfer length of the partner.

At $z=\ell$, the amplitudes (19) multiplied by $e^{-\gamma\ell}$ give the powers $|a_1|^2$ = 0.159 and $|a_2|^2$ = 0.215, so $T$ = 0.373. The interference term of (10) is $(2\gamma/t)\operatorname{Im}(a_1^*a_2)$ = −0.221. Adding it to $T$ gives $a^\dagger\eta a$ = 0.152, which equals $e^{-2\gamma\ell}$ as Problem 8 requires.

(c) The entries follow from (13), (15), (22) and (23).

| $\alpha$ (cm⁻¹) | $\gamma/t$ | $K$ | $\Gamma$ (cm⁻¹) | $T$ |
|---|---|---|---|---|
| 6 | 0.300 | 1.10 | 3 | 0.484 |
| 12 | 0.600 | 1.56 | 6 | 0.373 |
| 18 | 0.900 | 5.26 | 9 | 0.381 |
| 20 | 1 | diverges | 10 | 0.392 |
| 40 | 2 | 1.33 | 2.68 | 0.535 |
| 100 | 5 | 1.04 | 1.01 | 0.751 |

With $x=\gamma/t<1$ and $t\ell=\pi/2$, equation (23) reads

$$T=e^{-\pi x}\left[1+\frac{x\sin\left(\pi\sqrt{1-x^2}\right)}{\sqrt{1-x^2}}+\frac{2x^2}{1-x^2}\sin^2\left(\frac\pi2\sqrt{1-x^2}\right)\right].$$

Numerical minimisation gives $x$ = 0.700, that is $\alpha$ = 14.0 cm⁻¹, where $T$ = 0.369. For this length the transmission starts to recover at a loss below $\alpha_{\mathrm{EP}}$, where $\Gamma$ is still rising. As $x\to1$ the expression tends to $e^{-\pi}(1+\pi+\pi^2/2)$, the value given by the middle line of (20). The transmission thus stays finite and continuous at the point where $K$ diverges.

(d) The mismatch adds $\delta\sigma_z$ to $M$, so Problem 6(c) applies. By (16), the propagation constants of the two modes differ by $2\operatorname{Re}E$ = 1.00 cm⁻¹, which is 10.0 times the mismatch $2\delta$ of the arms. The power decay rates $2(t\mp\operatorname{Im}E)$ are 9.00 cm⁻¹ and 11.0 cm⁻¹. The Jordan block is replaced by two distinct modes, and by (17) each has the finite Petermann factor $K$ = 50.5.